# Independent invariants in the atomic cluster expansion: rank threshold and counts

An atom in an alloy sits among neighbours at positions $\mathbf r_j$ relative to it. Its share of the energy cannot change when the neighbourhood is rotated or inverted, or when two like neighbours trade places. The atomic cluster expansion (ACE) writes this site energy as $E=\sum_\alpha c_\alpha B_\alpha$ with basis functions $B_\alpha$ that have these symmetries. The direct construction yields too many $B_\alpha$: some vanish identically and others are linear combinations of the rest. Reducing the basis involves a threshold on singular values, a choice between SO(3) and O(3), and a choice of which functions to keep. The first two can be settled by analysis, and the effect of the third on a fit can be stated exactly.

## The functions being reduced

Lengths are in bohr, $r_c$ is the cutoff, $x=r/r_c$, and all basis functions are dimensionless. The one-neighbour functions are $\phi_{nlm}(\mathbf r)=R_n(x)Y_{lm}(\hat{\mathbf r})$, with Condon–Shortley harmonics, $Y_{lm}^*=(-1)^mY_{l,-m}$. The $R_n$ are real, orthonormal under $x^2dx$, and zero for $x\ge1$. In an alloy $n$ also carries a species: $\phi_{nlm}$ is zero on neighbours of other species, and every integral over a position below includes a sum over species, so functions of different species are orthogonal. Summing over neighbours removes their labels: $A_{nlm}=\sum_j\phi_{nlm}(\mathbf r_j)$.

Fix a tuple of $N$ slots $(n_t,l_t)$ and form $a_{\mathbf m}=\prod_{t=1}^NA_{n_tl_tm_t}$ with $\mathbf m=(m_1,\dots,m_N)$. A rotation $g$ acts by $Y_{lm}(g^{-1}\hat{\mathbf r})=\sum_{m'}Y_{lm'}(\hat{\mathbf r})D^l_{m'm}(g)$, so it sends $\sum_{\mathbf m}a_{\mathbf m}c_{\mathbf m}$ to $\sum_{\mathbf m}a_{\mathbf m}(Dc)_{\mathbf m}$ with $D=\bigotimes_tD^{l_t}$. Coefficient vectors $c$ live in $V=\bigotimes_tV_{l_t}$, and $Dc=c$ makes the function invariant.

## Generalized Clebsch–Gordan coupling

Three properties of the real Clebsch–Gordan coefficients are used. For fixed $a,b$ the matrix $\langle a\,m_a\,b\,m_b|JM\rangle$ is orthogonal. The vectors it defines at fixed $J$ transform by $D^J$. A coefficient is multiplied by $(-1)^{a+b-J}$ when all projections are reversed, and by the same sign when the two factors are exchanged.

Start from $T^{(1)}_{l_1M}[m_1]=\delta_{Mm_1}$ with $L_1=l_1$ and add one slot at a time:

$$T^{(k)}_{L_kM}[m_1..m_k]=\sum_{M'}\langle L_{k-1}M'\,l_km_k|L_kM\rangle\,T^{(k-1)}_{L_{k-1}M'}[m_1..m_{k-1}],$$

for every $L_k$ from $|L_{k-1}-l_k|$ to $L_{k-1}+l_k$. Each step is an orthogonal change of basis, so the full set $T^{(N)}$ is a real orthonormal basis of $V$, sorted into multiplets $L_N$. Vectors with $L_N=0$ are invariant. A multiplet with $L_N>0$ is irreducible and nontrivial, so it holds no invariant vector, and an invariant vector of $V$ has no component in it. The $L_N=0$ vectors, labelled by the path $\alpha=(L_2,\dots,L_{N-1})$, are the rows of a matrix $C$, and

$$CC^T=1,\qquad C^TC=P,\qquad B_\alpha=\sum_{\mathbf m}C_{\alpha\mathbf m}a_{\mathbf m},$$

where $P$ is the orthogonal projector on the invariants of $V$. Since $L_{k+1}\ge L_k-l_{k+1}$, a path reaches zero only if $L_k\le\sum_{t>k}l_t$, and other branches can be cut without loss.

## The parity setting

Inversion multiplies $Y_{lm}$ by $(-1)^l$ and hence $B_\alpha$ by $(-1)^{\Sigma l}$, with $\Sigma l=\sum_tl_t$. An energy invariant under O(3) can use tuples with even $\Sigma l$ alone, and the SO(3) setting admits pseudoscalars as well.

The same sign decides reality. Reversing all projections gives the factor $(-1)^{L_{k-1}+l_k-L_k}$ at step $k$. The product over $k=2..N$ telescopes to $(-1)^{\Sigma l-L_N}$, so $C_{\alpha,-\mathbf m}=(-1)^{\Sigma l}C_{\alpha\mathbf m}$. Because $C$ vanishes unless $\sum_tm_t=0$,

$$B_\alpha^*=\sum_{\mathbf m}C_{\alpha\mathbf m}(-1)^{\sum m_t}a_{-\mathbf m}=\sum_{\mathbf m}C_{\alpha,-\mathbf m}\,a_{\mathbf m}=(-1)^{\Sigma l}B_\alpha .$$

The $B_\alpha$ are real for even $\Sigma l$ and imaginary for odd $\Sigma l$.

## Repeated slots and the Gramian

Let $H$ be the group of permutations among slots with equal $(n,l)$. These slots form blocks $b$ of size $k_b$, and $|H|=\prod_bk_b!$. Numbers commute, so $a_{\pi\mathbf m}=a_{\mathbf m}$ for $\pi\in H$, that is $a=Sa$ with $S=|H|^{-1}\sum_{\pi\in H}\pi$. As an average over a group of orthogonal permutation matrices, $S$ obeys $S^2=S=S^T$. The Gramian is

$$G=CSC^T .$$

The sum over $H$ need not be formed. The element $S_{\mathbf m\mathbf m'}$ is the fraction of $H$ that maps $\mathbf m'$ to $\mathbf m$. It is zero unless both lie in one orbit $O$, and then the number of such permutations equals the order of the stabilizer, $|H|/|O|$, so $S_{\mathbf m\mathbf m'}=1/|O|$. Therefore

$$G_{\alpha\beta}=\sum_O\frac{\tilde C_{\alpha O}\tilde C_{\beta O}}{|O|},\qquad\tilde C_{\alpha O}=\sum_{\mathbf m\in O}C_{\alpha\mathbf m},$$

and the orbit of $\mathbf m$ is found by sorting its entries within each block.

$G$ is an overlap matrix. Define $f_\alpha(\mathbf r_1..\mathbf r_N)=\sum_{\mathbf m}C_{\alpha\mathbf m}\prod_t\phi_{n_tl_tm_t}(\mathbf r_t)$, and let $f^s_\alpha$ be its average over all $N!$ permutations of the positions. The averaging is a projector, so it may be applied once: $\langle f^s_\alpha,f^s_\beta\rangle=\frac1{N!}\sum_{\pi\in S_N}\langle f_\alpha,\pi f_\beta\rangle$, with measure $x^2dx\,d\Omega$ for each position. A permutation outside $H$ pairs two different $(n,l)$ at some position, and orthogonality kills the term. A permutation in $H$ gives $(C\pi C^T)_{\alpha\beta}$. Hence

$$\langle f^s_\alpha,f^s_\beta\rangle=\frac{|H|}{N!}\,G_{\alpha\beta}.$$

## The threshold

A permutation in $H$ exchanges identical factors $D^l$, so it commutes with $D(g)$. It then maps invariants to invariants and, being orthogonal, preserves their complement too, so $SP=PS$. With $CP=CC^TC=C$,

$$G^2=CS(C^TC)SC^T=CSPSC^T=CPS^2C^T=CSC^T=G .$$

A symmetric matrix with $G^2=G$ has eigenvalues obeying $\lambda^2=\lambda$. They are non-negative, so they are also the singular values, and each is exactly 0 or 1. The same moves give

$$GB=CSC^TCa=CSPa=CPSa=Ca=B .$$

Let the $r$ columns of $U$ be the singular vectors with $\sigma=1$, so $G=UU^T$ and $U^TU=1$. Then $B=U\tilde B$ with $\tilde B=U^TB$: the $r$ functions $\tilde B$ span all $B_\alpha$. A vector with $Gv=0$ gives the identity $v\cdot B=v^TGB=0$ in every environment.

Any absolute threshold between rounding error and one gives the same rank, and $1/2$ has the widest margin. A threshold relative to the largest singular value can fail when $r=0$: unless $G$ comes out exactly zero, it compares rounding errors with each other and keeps the largest. A fractional singular value shows that an assumption is broken, and the threshold $1/2$ is then no longer safe. If rows of $C$ are left out, the Gramian is a principal submatrix of a projector, with eigenvalues confined to $[0,1]$ but not to its ends, and its rank can fall below $r$. The loss need not show as a fraction: for slots 12 12 22 22, where $G=\mathrm{diag}(1,0,1,0,1)$, leaving out the last row gives singular values $1,1,0,0$ and rank 2 against $r=3$. If rows are rescaled by a nonsingular diagonal $\Lambda$, then $G\to\Lambda G\Lambda$ keeps its rank and in general is no longer a projector. Its range still contains $\Lambda B$, so a threshold placed between rounding error and the smallest nonzero singular value recovers $r$, while $1/2$ may not.

## When the kept functions are independent

Let $B(Q)$ be evaluated on a subset $Q$ of $N$ given neighbours. Multiplying out the sums in the $A$ gives $B_\alpha(Q)=\sum_{j_1..j_N\in Q}f_\alpha(\mathbf r_{j_1}..\mathbf r_{j_N})$. In the alternating sum over subsets, a term whose set of distinct indices is $I$ has the coefficient $\sum_{Q\supseteq I}(-1)^{N-|Q|}=(1-1)^{N-|I|}$ by the binomial theorem. This is zero unless all $N$ indices differ, so

$$\sum_Q(-1)^{N-|Q|}B_\alpha(Q)=N!\,f^s_\alpha(\mathbf r_1..\mathbf r_N).$$

Suppose $w^\dagger B=0$ for every environment of up to $N$ neighbours. Then $w^\dagger f^s=0$, its squared norm is proportional to $w^\dagger Gw$ or its conjugate, and $w^\dagger Gw=|Gw|^2$ forces $Gw=0$. For $w=Uy$ this reads $Uy=0$, so $y=0$ and the $\tilde B$ are independent. If the $R_n$ are merely linearly independent, the overlap is taken with their biorthogonal partners in the bra, and the same $G$ appears.

The argument extends across tuples. The alternating sum at the largest $N$ removes all terms of lower order, which have fewer than $N$ distinct indices. Tuples of equal $N$ with different multisets of slots have zero overlap. The orders therefore vanish one by one from the top. Two orderings of one multiset span the same functions, so each multiset is listed once. Independence here is linear: a product of lower invariants counts as a function of its own.

The proof needs up to $N$ neighbours, of any species and anywhere inside the cutoff, and fewer can lower the rank. A single neighbour can be rotated onto the $z$ axis, so for four slots $(1,3)$ every $B_\alpha$ is a constant times $R_1^4$ and the rank is 1, against $r=2$ found below. For slots $(1,1),(2,1),(3,1)$ the single coupling must be proportional to the triple product of three vectors, which is trilinear and invariant. Two neighbours confine the vectors to a plane, and the rank is 0 against $r=1$. In exact arithmetic a rank taken from values of $B$ on a training set cannot exceed $r$, and a smaller value describes the data. In floating point a relative tolerance can count rounding errors, for example rank 1 for three slots $(1,1)$, where $r=0$. The basis should be reduced with $G$.

## Which functions to keep

$U$ is fixed up to $U\to UW$ with $W$ an $r\times r$ orthogonal matrix, so individual coefficients from two calculations need not agree: for $r=1$ the sign is free, and for $r>1$ the functions can also mix. In a fit with penalty $\lambda|c|^2$, $E=c\cdot B=(U^Tc)\cdot\tilde B$ and $|c|^2=|U^Tc|^2+|(1-G)c|^2$. The last term does not affect $E$, so the minimum sets it to zero. The fit with all $B_\alpha$ and the fit with $\tilde B$ give the same energy, for any $W$.

The alternative keeps $r$ of the original functions, $B_s=U_s\tilde B$, where $U_s$ holds the selected rows of $U$. This is valid if $\det G_{ss}=(\det U_s)^2\neq0$. The dropped functions follow from $G_{ds}=U_dU_s^T$ and $G_{ss}=U_sU_s^T$:

$$B_d=U_dU_s^{-1}B_s=G_{ds}G_{ss}^{-1}B_s ,$$

which does not depend on $W$. The span is the same, but $\tilde c=U_s^Tc_s$ turns the penalty into $\tilde c^T(U_s^TU_s)^{-1}\tilde c$, so a penalized fit in general depends on the selection. The penalty is unchanged when $U_s$ is orthogonal, as for the three even paths of 12 12 22 22.

## Counting by characters

The trace of a projector is its rank, so $r=\operatorname{tr}G=\operatorname{tr}(SC^TC)=\operatorname{tr}(SP)$, the number of invariants in the range of $S$. That range is a representation of SO(3) with character $\chi=\operatorname{tr}(SD)=\sum_Ln_L\chi_L(\theta)$, where $\theta$ is the rotation angle, $\chi_L=\sum_{m=-L}^Le^{im\theta}$, and $r=n_0$. The mean of $\chi_L$ over $[0,2\pi)$ is 1, from $m=0$. The mean of $\chi_L\cos\theta$ is $\frac12+\frac12$ from $m=\pm1$ when $L\ge1$, and 0 when $L=0$. The difference is $\delta_{L0}$, so

$$r=\langle\chi\rangle\equiv\frac1{2\pi}\int_0^{2\pi}(1-\cos\theta)\,\chi(\theta)\,d\theta .$$

This bracket equals the normalized group average of a character, which also returns $n_0$.

For a rotation about $z$, $D$ is diagonal, and $\operatorname{tr}(SD)=\sum_{\mathbf m}S_{\mathbf m\mathbf m}e^{-iM\theta}=\sum_Oe^{-iM_O\theta}$ with $M=\sum_tm_t$, since each orbit has $|O|$ members of weight $1/|O|$. Orbits are products of multisets, one per block, so $\chi=\prod_bh_{k_b}$, where $h_k$ is the sum over multisets of size $k$, the character of $\mathrm{Sym}^kV_l$. With $z_m=e^{-im\theta}$, expanding geometric series and then logarithms gives

$$\sum_kh_kt^k=\prod_m\frac1{1-tz_m}=\exp\sum_{j\ge1}\frac{p_jt^j}{j},\qquad p_j=\sum_mz_m^j=\chi_l(j\theta).$$

Differentiating in $t$ and matching the power $t^{k-1}$ gives Newton's recursion $kh_k=\sum_{j=1}^kp_jh_{k-j}$ with $h_0=1$. The integrand is a trigonometric polynomial of degree $\Sigma l+1$. The mean of $e^{iq\theta}$ over $K$ equally spaced angles vanishes for $0<|q|<K$, so $K=\Sigma l+2$ points give the integral exactly. Term by term, the bracket of $\sum_MN_Me^{-iM\theta}$ with $N_1=N_{-1}$ is $N_0-N_1$, so $r$ is also the number of orbits with $M=0$ minus the number with $M=1$. For O(3) the improper rotations $-g$ have $p_j\to(-1)^{lj}p_j$. Each term of $h_k$ has $\sum j=k$, so $\chi\to(-1)^{\Sigma l}\chi$, and the average of the two brackets is $r$ for even $\Sigma l$ and 0 for odd.

The table was made by running the recursion with coefficients from the Racah formula, forming $G$ by the orbit sum, and counting singular values above $1/2$. The character integral on $\Sigma l+2$ points gives the same $r$ in each row. In double precision the largest absolute distance of a singular value from 0 or 1 is a few times $10^{-16}$, with a leading digit that depends on the order of the floating-point operations. A slot $(n,l)$ is written $nl$.

| slots | paths | $r$, SO(3) | O(3) |
|---|---|---|---|
| 11 11 11 | 1 | 0 | 0 |
| 11 21 31 | 1 | 1 | 0 |
| 12 12 12 | 1 | 1 | 1 |
| $11^4$ | 3 | 1 | 1 |
| $12^4$ | 5 | 1 | 1 |
| 12 12 12 22 | 5 | 1 | 1 |
| 12 12 22 22 | 5 | 3 | 3 |
| 12 22 12 22 | 5 | 3 | 3 |
| 12 22 32 42 | 5 | 5 | 5 |
| $13^4$ | 7 | 2 | 2 |
| $14^4$ | 9 | 2 | 2 |
| 11 11 12 13 | 2 | 1 | 0 |
| 11 11 12 12 12 | 9 | 2 | 2 |
| $12^5$ | 16 | 1 | 1 |
| $11^6$ | 15 | 1 | 1 |
| $12^6$ | 65 | 2 | 2 |

With all slots distinct, $S=1$ and $G=1$, so nothing is removed. The row 11 11 12 13 is a pseudoscalar that survives the repetition, and the parity setting must remove it.

## Four slots of equal $l$

Here $d=2l+1$, the last step forces $L_3=l$, and the paths are $L=L_2=0..2l$. Couple the pairs (12) to $L$ and (34) to $L'$. An invariant exists for $L'=L$ alone, once, so $C_L$ is that vector up to sign. The exchanges (12) and (34) each give $(-1)^{2l-L}=(-1)^L$, so (12)(34) acts as $+1$. The exchange of pairs (13)(24) gives $(-1)^{2L}=+1$. These generate the Klein four-group, which thus acts trivially on the invariants. Every element of $S_4$ is an element of $S_3$ on slots 1, 2, 3 times a Klein element, so on the invariants $S$ equals the $S_3$ average. This is why 12 12 12 22 has the rank of $12^4$. For 12 12 22 22, $S=\frac14(1+(12))(1+(34))$ keeps the even $L=0,2,4$.

Split the $S_3$ average into cosets, $\frac13[1+(13)+(23)]\cdot\frac12[1+(12)]$. The last factor kills columns with odd $L$, and the symmetry of $G$ kills the rows. Since $(13)=(12)(23)(12)$, the elements of (13) and (23) agree between even $L$. The overlap $X_{LL'}=(C\,(23)\,C^T)_{LL'}$ is the recoupling coefficient of three momenta $l$ to total $l$, which defines the $6j$ symbol. For even $L,L'$ its phase $(-1)^{L+L'}$ is $+1$:

$$G_{LL'}=\tfrac13\Big[\delta_{LL'}+2\sqrt{(2L+1)(2L'+1)}\begin{Bmatrix}l&l&L\\l&l&L'\end{Bmatrix}\Big].$$

From $\langle l\,m\,l\,{-m}|00\rangle=(-1)^{l-m}/\sqrt d$, used at steps 2 and 4, $C_0=d^{-1}(-1)^{m_1+m_3}\delta_{m_1,-m_2}\delta_{m_3,-m_4}$. With $(-1)^mA_{-m}=A_m^*$ this gives $B_0=|A|^4/d$, where $|A|^2=\sum_m|A_m|^2$. In $X_{00}$ the deltas of $C_0$ and of its permuted copy force $m_2=m_3=-m_1$, $m_4=m_1$. That leaves $d$ terms of sign $+1$ and size $d^{-2}$, so $X_{00}=1/d$ and $G_{00}=(2l+3)/(3(2l+1))$.

The recursion gives $24h_4=p_1^4+6p_1^2p_2+3p_2^2+8p_1p_3+6p_4$. Each term belongs to a cycle type, because a $j$-cycle has $\operatorname{tr}(\pi D)=\sum D_{m_1m_2}D_{m_2m_3}\cdots D_{m_jm_1}=\operatorname{tr}D^j=p_j$, and its bracket is the trace of $\pi$ on the invariants. The identity and the Klein elements give $d$. A transposition gives $\sum_L(-1)^L=1$. A 4-cycle is odd, so it is a transposition times a Klein element and also gives 1. For $p_1p_3$ the rule $N_0-N_1$ applies to the weights $m+3m'$.

## Worked example

Take $r_c=6$ bohr and $R_1=\sqrt{105}\,(1-x)^2$, normalized because $\int_0^1(1-x)^4x^2dx=\frac13-1+\frac65-\frac23+\frac17=\frac1{105}$. Four model neighbours lie at $(3,0,0)$, $(0,3.5,1)$, $(-1,-2,3)$ and $(1.5,-2.5,-2)$ bohr, at distances 3, 3.640055, 3.741657 and 3.535534 bohr. Then $R_1=2.561738$ (from $10.246951\times0.25$), 1.585243, 1.451683 and 1.728772.

For $l=2$, $Y_{20}=\sqrt{5/16\pi}\,(3\cos^2\vartheta-1)$ with $\cos^2\vartheta=0,\ 1/13.25,\ 9/14,\ 4/12.5$, so

$$A_0=0.315392\,(-2.56174-1.22632+1.34799-0.06915)=-0.79139 .$$

The same sums give $A_1=0.560855-0.377083i$ and $A_2=0.089559-0.240454i$. As $|A_{-m}|=|A_m|$, $|A|^2=0.62629+0.91350+0.13168=1.67147$ and $B_0=1.67147^2/5=0.558762$.

The weights $m+3m'$ with $|m|,|m'|\le2$ equal 0 once and 1 twice ($m'=0,1$), so $\langle p_1p_3\rangle=-1$ and $r=(5+6+15-8+6)/24=1$. The $6j$ formula, with the symbols evaluated exactly, gives the diagonal $7/15,\ 4/21,\ 12/35$ for $L=0,2,4$, which sums to $(49+20+36)/105=1$, and $G_{02}=0.298142$, $G_{04}=0.400000$, $G_{24}=0.255551$. The singular values are $1,0,0,0,0$. With $G=uu^T$ the components of $u$ are the roots of the diagonal, all of one sign because $G_{02},G_{04}>0$: $u=(0.683130,0,0.436436,0,0.585540)$. Then $\tilde B=B_0/u_0=0.558762/0.683130=0.817944$, and $B_2=0.436436\times0.817944=0.356980$, $B_4=0.585540\times0.817944=0.478939$, $B_1=B_3=0$. These are the values of the direct sums $\sum C_{L\mathbf m}a_{\mathbf m}$. If only $L=0,2$ are generated, the Gramian is $u_su_s^T$ with singular values $7/15+4/21=0.657143$ and 0, the sign of an incomplete set.

For $l=3$ the sums give $A_0=0.177771$, $A_1=0.963322+1.099041i$, $A_2=-0.346561+0.939530i$, $A_3=-0.792064+0.585233i$, so $|A|^2=0.0316+4.2718+2.0056+1.9397=8.2487$ and $B_0=|A|^4/7=9.7202$. The weights equal 0 three times ($m'=0,\pm1$) and 1 twice ($m'=0,1$), so $\langle p_1p_3\rangle=1$ and $r=(7+6+21+8+6)/24=2$. The block $L=0,2,4,6$ is

$$G=\begin{pmatrix}0.428571&0.212959&0.285714&0.343386\\0.212959&0.484127&-0.319438&0.319931\\0.285714&-0.319438&0.753247&0.046825\\0.343386&0.319931&0.046825&0.334055\end{pmatrix},$$

with trace $3/7+61/126+58/77+463/1386=2772/1386=2$ and two unit singular values. Selecting $L=0,2$ is valid, since $\det G_{ss}=0.20748-0.04535=0.16213$. Inverting the $2\times2$ block gives $B_4=c_0B_0+c_2B_2$ with

$$c_0=\frac{G_{40}G_{22}-G_{42}G_{02}}{\det G_{ss}}=\frac{0.13832+0.06803}{0.16213}=1.2727,$$

$$c_2=\frac{G_{42}G_{00}-G_{40}G_{02}}{\det G_{ss}}=\frac{-0.13690-0.06085}{0.16213}=-1.2197,$$

and the row $L=6$ gives $B_6=0.605127B_0+0.394656B_2$. The direct sum for $L=2$ is $B_2=4.886496$, so $B_4=12.3712-5.9599=6.4113$ and $B_6=5.8820+1.9285=7.8105$, the values of their own direct sums. The coefficients come from $G$, which contains neither positions nor radial functions, so the two relations hold in every environment.
